# The loading effect: inverse etch rate linear in exposed film area: a numerical check

```python
"""
Loading effect in plasma etching: inverse etch rate is linear in open film area.

Result under test, for fixed etchant supply F and first-order losses:
  1/R = nu*N*(L0 + u*(eps + gf - gm)*A)/(eps*u*F)
  L0  = S + u*(gw*Aw + gm*AT)
R: etch rate, A: open film area, AT: wafer area, Aw: other wall area,
N: film atom density, nu: etchant atoms used per film atom,
u: quarter of mean thermal speed, S: pumping speed,
eps: probability per hit that an etchant atom is used in etching,
gf, gm, gw: recombination probability on film, mask and wall.
Example: Ru + 4 O -> RuO4, with round model reactor and surface parameters.
Quantities are in SI units unless a name or scale factor shows otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Film and gas
lattice_a, lattice_c = 0.271e-9, 0.428e-9       # rough hcp lengths of Ru
N = 4 / (np.sqrt(3) * lattice_a**2 * lattice_c)  # two atoms per hcp cell
nu = 4
T = 400.0
mass_O = 15.999 * const.atomic_mass
mean_speed = np.sqrt(8 * const.k * T / (np.pi * mass_O))
u = mean_speed / 4

# Reactor
V, height = 0.010, 0.10
S, Aw = 0.30, 0.50
wafer_radius = 0.150
AT = np.pi * wafer_radius**2
flow_sccm = 200.0
Q = flow_sccm * 1e-6 / 60 * const.atm / (const.k * 273.15)
electron_density, k_diss = 3e15, 1e-15
D_diss = electron_density * k_diss * V
O2_density = Q / S
F = 2 * D_diss * O2_density

# Surface probabilities
eps, gf, gm, gw = 0.02, 0.01, 0.002, 0.002
beta = eps + gf
L0 = S + u * (gw * Aw + gm * AT)


def loss(area):
    return L0 + u * (beta - gm) * area


def line_rate(area):
    return eps * u * F / (nu * N * loss(area))


def simulate(area, p_etch=eps, p_film=gf, p_mask=gm, deplete=False):
    """Integrate particle densities in time; rate is read from etched depth."""
    unit = 1e19

    def change(t, y):
        atoms, molecules, depth_nm = y[0] * unit, y[1] * unit, y[2]
        film_hits = u * atoms * area
        etched_O = p_etch * film_hits
        recombined = (p_film * film_hits + p_mask * u * atoms * (AT - area)
                      + gw * u * atoms * Aw)
        split = electron_density * k_diss * molecules * V
        d_atoms = (2 * split - S * atoms - etched_O - recombined) / V
        d_molecules = 0.0
        if deplete:
            d_molecules = (Q + recombined / 2 - split - S * molecules) / V
        d_depth = etched_O / nu / (N * area) * 1e9
        return [d_atoms / unit, d_molecules / unit, d_depth]

    run = solve_ivp(change, (0, 2), [0, O2_density / unit, 0],
                    method="LSODA", t_eval=[1, 2], rtol=1e-9, atol=1e-11)
    assert run.success
    return (run.y[2, 1] - run.y[2, 0]) * 1e-9


# Thermal flux from the one-dimensional Maxwell distribution
thermal = np.sqrt(const.k * T / mass_O)
half_flux = quad(lambda s: s * np.exp(-s*s/2) / np.sqrt(2*np.pi), 0, 12)[0]
assert np.isclose(half_flux * thermal, u, rtol=1e-8)

# Straight line, slope and intercept from the time integration
areas = AT * np.array([0.2, 0.4, 0.6, 0.8, 1.0])
inverse = np.array([1 / simulate(a) for a in areas])
slope = nu * N * (beta - gm) / (eps * F)
intercept = nu * N * L0 / (eps * u * F)
assert np.max(np.abs(np.diff(inverse, 2))) < 1e-5 * inverse[0]
fit_slope, fit_intercept = np.polyfit(areas, inverse, 1)
assert np.isclose(fit_slope, slope, rtol=1e-4)
assert np.isclose(fit_intercept, intercept, rtol=1e-4)
A_half = L0 / (u * (beta - gm))
# The half-rate area may exceed the wafer, so it is tested with an inert mask
half_inert = (S + u * gw * Aw) / (u * beta)
assert np.isclose(simulate(half_inert, p_mask=0) /
                  simulate(1e-6 * AT, p_mask=0), 0.5, rtol=1e-4)

# Etching as sole wafer loss: slope does not depend on reaction probability
for probability in (0.005, 0.02):
    r1 = simulate(0.3 * AT, probability, 0, 0)
    r2 = simulate(0.9 * AT, probability, 0, 0)
    assert np.isclose((1/r2 - 1/r1) / (0.6*AT), nu*N/F, rtol=1e-4)
large_area = 1000 * AT
used = nu * N * large_area * simulate(large_area, eps, 0, 0)
assert np.isclose(used, F, rtol=5e-3)
# At fixed supply, a mask that consumes more than the film reverses the trend
assert simulate(AT, p_mask=0.05) > simulate(0.5 * AT, p_mask=0.05)


# Feed depletion: coupled atom and molecule balances
def depleted_rate(area):
    total = loss(area) + D_diss + D_diss / S * u * eps * area
    return eps * u * F / (nu * N * total)


for a in areas:
    assert np.isclose(simulate(a, deplete=True), depleted_rate(a), rtol=1e-4)
depleted_slope = slope + nu * N * D_diss / (S * F)

# Vertical diffusion in one dimension: pump and wall losses are spread through
# the volume and wafer loss over the floor; the free path takes O2 as at rest
cross_section = 3e-19
free_path = 1 / (O2_density * cross_section)
D_O = mean_speed * free_path / 3
bulk_loss = (S + u * gw * Aw) / V
x = height * np.sqrt(bulk_loss / D_O)
vertical_factor = x / np.tanh(x)


def vertical_density(open_fraction, cells=400):
    dz = height / cells
    surface_k = (u * AT * (beta*open_fraction + gm*(1-open_fraction))
                 * height / V)
    link = D_O / dz
    matrix = np.diag(np.full(cells, bulk_loss * dz))
    for i in range(cells - 1):
        matrix[i, i] += link
        matrix[i+1, i+1] += link
        matrix[i, i+1] -= link
        matrix[i+1, i] -= link
    surface_link = 1 / (1 / surface_k + dz / (2 * D_O))
    matrix[0, 0] += surface_link
    density = np.linalg.solve(matrix, np.full(cells, F / V * dz))
    return density[0] * surface_link / surface_k


def vertical_formula(open_fraction):
    wafer_loss = u * AT * (beta*open_fraction + gm*(1-open_fraction))
    return F / (S + u*gw*Aw + wafer_loss * vertical_factor)


for fraction in (0.0, 0.5, 1.0):
    assert np.isclose(vertical_density(fraction),
                      vertical_formula(fraction), rtol=1e-4)
vertical_rate = eps * u * vertical_formula(1.0) / (nu * N)


# Lateral diffusion, with the density taken as uniform over the height:
# half of the wafer is open as one central disc
def lateral_rates(diffusivity, cells=400):
    edges = np.linspace(0, np.sqrt(V / (np.pi * height)), cells + 1)
    disc_radius = wafer_radius / np.sqrt(2)
    cell_area = np.pi * np.diff(edges**2)
    open_area = np.pi * np.diff(np.minimum(edges, disc_radius)**2)
    wafer_area = np.pi * np.diff(np.minimum(edges, wafer_radius)**2)
    cell_loss = (bulk_loss * cell_area * height + u * beta * open_area
                 + u * gm * (wafer_area - open_area))
    matrix = np.diag(cell_loss)
    dr = edges[1] - edges[0]
    for i in range(cells - 1):
        link = diffusivity * 2 * np.pi * edges[i+1] * height / dr
        matrix[i, i] += link
        matrix[i+1, i+1] += link
        matrix[i, i+1] -= link
        matrix[i+1, i] -= link
    density = np.linalg.solve(matrix, F / V * cell_area * height)
    centres = (edges[1:] + edges[:-1]) / 2
    edge_density = np.interp(disc_radius, centres, density)
    return eps * u / (nu * N) * np.array([density[0], edge_density])


assert np.allclose(lateral_rates(1e4 * D_O), line_rate(AT/2), rtol=1e-3)
centre_rate, edge_rate = lateral_rates(D_O)
assert centre_rate < edge_rate

# Thermal flux correction from a slightly anisotropic angular distribution


def incident(anisotropy):
    return quad(lambda c: c * (1 + anisotropy*c) / 2, 0, 1)[0]


def net_flux(anisotropy):
    return quad(lambda c: c * (1 + anisotropy*c) / 2, -1, 1)[0]


a_fit = brentq(lambda a: net_flux(a) - beta * incident(a), 0, 1)
flux_factor = 1 / (1 - beta / 2)
assert np.isclose(net_flux(a_fit) / (beta / 4), flux_factor, rtol=1e-8)
corrected_loss = (S + u * gw / (1-gw/2) * Aw + u * beta * flux_factor * AT)
flux_rate = eps * flux_factor * u * F / (nu * N * corrected_loss)


# Saturating etch kinetics, equal to the linear law at low density
def saturated_rate(area, half_density):
    def balance(n):
        etching = u * eps * area * n / (1 + n / half_density)
        other = (L0 + u * (gf - gm) * area) * n
        return (etching + other) / F - 1
    n = brentq(balance, 0, 2 * F / S, xtol=1e8, rtol=1e-12)
    return eps * u * n / (nu * N * (1 + n / half_density))


def bend(half_density):
    ends = (1 / saturated_rate(0, half_density)
            + 1 / saturated_rate(AT, half_density)) / 2
    return 1 / saturated_rate(AT/2, half_density) / ends - 1


saturation_density = 1e20
assert abs(bend(1e28)) < 1e-6
assert bend(saturation_density) < -1e-3

# Numbers for the text
nm_min = 60e9
full = line_rate(AT)


def percent(rate, reference=full):
    return 100 * (rate / reference - 1)


print("INPUTS")
print(f"Ru lattice a, c = {lattice_a*1e9:.3f}, {lattice_c*1e9:.3f} nm")
print(f"O atoms per Ru atom = {nu}")
print(f"gas temperature = {T:.0f} K")
print(f"reactor volume = {V:.3f} m^3, height = {height:.2f} m")
print(f"pumping speed = {S:.2f} m^3/s, wall area = {Aw:.2f} m^2")
print(f"wafer radius = {wafer_radius*1e3:.0f} mm")
print(f"O2 feed = {flow_sccm:.0f} sccm")
print(f"electron density = {electron_density:.1e} m^-3")
print(f"dissociation coefficient = {k_diss:.1e} m^3/s")
print(f"etch probability = {eps:.3f}, film recombination = {gf:.3f}")
print(f"mask, wall recombination = {gm:.3f}, {gw:.3f}")
print("INTERMEDIATE VALUES")
print(f"Ru atom density = {N:.3e} m^-3")
print(f"mean O speed = {mean_speed:.1f} m/s, quarter = {u:.1f} m/s")
print(f"wafer area = {AT*1e4:.1f} cm^2")
print(f"O2 feed = {Q:.3e} molecules/s")
print(f"O2 density = {O2_density:.3e} m^-3")
print(f"O2 pressure = {O2_density*const.k*T/const.torr*1e3:.2f} mTorr")
print(f"dissociation conductance D = {D_diss:.3f} m^3/s")
print(f"O supply F = {F:.3e} atoms/s")
print(f"L0 = {L0:.4f} m^3/s, L(full wafer) = {loss(AT):.4f} m^3/s")
print(f"O density, closed and open = {F/L0:.3e}, {F/loss(AT):.3e} m^-3")
print(f"relaxation time, full wafer = {V/loss(AT)*1e3:.2f} ms")
print("RESULTS: open %, rate nm/min, inverse rate min/nm")
for fraction in (0, 0.25, 0.5, 0.75, 1):
    r = line_rate(fraction * AT) * nm_min
    print(f"{100*fraction:.0f} %: {r:.2f} nm/min, {1/r:.5f} min/nm")
print(f"intercept = {intercept/nm_min:.5f} min/nm")
print(f"slope = {slope/nm_min*1e-4:.4e} min/(nm cm^2)")
print(f"slope = {slope:.4e} s/m^3")
print(f"slope if etching is sole wafer loss = {nu*N/F:.4e} s/m^3")
print(f"half-rate area = {A_half*1e4:.1f} cm^2")
print(f"rate ratio, nearly closed to open = {line_rate(0)/full:.3f}")
print(f"O used in etching, full wafer = {100*u*eps*AT/loss(AT):.1f} %")
print("NEGLECTED EFFECTS")
print(f"feed depletion: open rate {percent(depleted_rate(AT)):+.2f} %")
print(f"feed depletion: slope {percent(depleted_slope, slope):+.2f} %")
print(f"O-O2 cross section = {cross_section:.1e} m^2 (rough)")
print(f"free path = {free_path*1e3:.1f} mm, D_O = {D_O:.2f} m^2/s")
print(f"vertical diffusion: x = {x:.3f}, factor = {vertical_factor:.4f}")
print(f"vertical diffusion: open rate {percent(vertical_rate):+.2f} %")
print(f"half-open disc: centre rate = {centre_rate*nm_min:.2f} nm/min")
print(f"half-open disc: edge rate = {edge_rate*nm_min:.2f} nm/min")
print(f"disc centre vs mixed {percent(centre_rate, line_rate(AT/2)):+.2f} %")
print(f"absorption correction: open rate {percent(flux_rate):+.2f} %")
print(f"assumed saturation density = {saturation_density:.1e} m^-3")
sat_full = saturated_rate(AT, saturation_density)
print(f"saturation: open rate {percent(sat_full):+.2f} %")
print(f"saturation: midpoint inverse {100*bend(saturation_density):+.2f} %")
product_split = D_diss / (D_diss + S)
print(f"product split if k_diss is equal = {100*product_split:.1f} %")
print("all assertions hold")
```

Running it gives:

```
INPUTS
Ru lattice a, c = 0.271, 0.428 nm
O atoms per Ru atom = 4
gas temperature = 400 K
reactor volume = 0.010 m^3, height = 0.10 m
pumping speed = 0.30 m^3/s, wall area = 0.50 m^2
wafer radius = 150 mm
O2 feed = 200 sccm
electron density = 3.0e+15 m^-3
dissociation coefficient = 1.0e-15 m^3/s
etch probability = 0.020, film recombination = 0.010
mask, wall recombination = 0.002, 0.002
INTERMEDIATE VALUES
Ru atom density = 7.347e+28 m^-3
mean O speed = 727.6 m/s, quarter = 181.9 m/s
wafer area = 706.9 cm^2
O2 feed = 8.956e+19 molecules/s
O2 density = 2.985e+20 m^-3
O2 pressure = 12.37 mTorr
dissociation conductance D = 0.030 m^3/s
O supply F = 1.791e+19 atoms/s
L0 = 0.5076 m^3/s, L(full wafer) = 0.8676 m^3/s
O density, closed and open = 3.529e+19, 2.065e+19 m^-3
relaxation time, full wafer = 11.53 ms
RESULTS: open %, rate nm/min, inverse rate min/nm
0 %: 26.21 nm/min, 0.03816 min/nm
25 %: 22.26 nm/min, 0.04492 min/nm
50 %: 19.35 nm/min, 0.05169 min/nm
75 %: 17.11 nm/min, 0.05845 min/nm
100 %: 15.33 nm/min, 0.06522 min/nm
intercept = 0.03816 min/nm
slope = 3.8284e-05 min/(nm cm^2)
slope = 2.2970e+10 s/m^3
slope if etching is sole wafer loss = 1.6407e+10 s/m^3
half-rate area = 996.7 cm^2
rate ratio, nearly closed to open = 1.709
O used in etching, full wafer = 29.6 %
NEGLECTED EFFECTS
feed depletion: open rate -6.03 %
feed depletion: slope +7.14 %
O-O2 cross section = 3.0e-19 m^2 (rough)
free path = 11.2 mm, D_O = 2.71 m^2/s
vertical diffusion: x = 0.422, factor = 1.0586
vertical diffusion: open rate -2.54 %
half-open disc: centre rate = 18.74 nm/min
half-open disc: edge rate = 19.38 nm/min
disc centre vs mixed -3.12 %
absorption correction: open rate +0.82 %
assumed saturation density = 1.0e+20 m^-3
saturation: open rate -13.30 %
saturation: midpoint inverse -0.52 %
product split if k_diss is equal = 9.1 %
all assertions hold
```
